COMMON DEPTH OF FOCUS WITH A BEST-FOCUS OFFSET: RESPONSE TO CHANGES

Question

Dense and semi-isolated lines are printed in one EUV exposure. The mask shifts their best foci apart by s. Their focus-exposure windows are otherwise identical. By how much, and in which direction, does the common depth of focus (DOF) respond when one condition changes?

1. The mask-induced offset s grows.
2. More exposure latitude is demanded.
3. The upper dose boundary becomes more strongly curved.
4. A third pitch joins the layer.
5. Both best foci drift together and the focus setting stays put.
6. The offset exceeds half the single-feature DOF.
7. The upper dose boundary bends down instead of up.

Each change starts from the same base case. All others are undone first.

Model and conventions

- z is focus. Dose u is in units of a fixed reference dose, so u and all latitudes are pure numbers.
- Line width falls with dose. Too little dose leaves the line too wide, too much leaves it too narrow. The window lies between a lower and an upper dose boundary.
- For a feature with best focus f:
  lower boundary: u = u₁ + a(z − f)²
  upper boundary: u = u₂ + b(z − f)²
- Premises: a > 0 and 0 ≤ b ≤ a. Both boundaries bend up, the lower one at least as strongly. Change 7 drops the condition on b.
- H = u₂ − u₁ is the window height at best focus.
- Both features share a, b, u₁ and u₂. Their best foci are f = −s/2 and f = +s/2, with s ≥ 0.
- A rectangular window is a focus interval times a dose interval that fits inside the windows of all features. Its dose width is the exposure latitude.
- L is the demanded latitude, with 0 < L < H. DOF is the longest focus interval that still gives latitude L. Write D for one feature alone and C for both together.
- The focus setting may be re-centred freely, except in change 5.

The result

Take a focus interval of length C, centred at c. Two distances decide its latitude.

- The lower boundary is worst at the point farthest from a best focus. That distance is |c| + (C + s)/2.
- The upper boundary is worst at the point nearest to a best focus. If a best focus lies inside the interval, that distance is zero and the dose ceiling is u₂.

Suppose C ≥ s. The centred interval, c = 0, then contains both best foci. Its latitude is

  H − a(C + s)²/4.   (A)

No other position does better:

- If the shifted interval still contains a best focus, the ceiling stays at u₂ and the farthest distance grows. Latitude falls.
- If it contains none, it lies outside both, because it is too long to fit strictly between them. Let x > 0 be its distance to the nearest best focus. The farthest distance is x + C + s, and the latitude is H + bx² − a(x + C + s)². Since b ≤ a, this is below H − a(C + s)², hence below (A).

Set (A) equal to L. For one feature alone, put s = 0 and C = D:

  H − aD²/4 = L, so D = 2√((H − L)/a).   (B)

For both features, (C + s)² = D², so

  C = D − s, provided D − s ≥ s.   (C1)

The proviso is the same as s ≤ D/2. Larger C gives less latitude by (A), so this C is the longest interval.

Reading: the offset moves the two limiting edges inward by s/2 each. The dose ceiling does not notice, as long as a best focus stays inside the interval.

Base case

Assumed model parameters: H = 0.14, a = 2.4 × 10⁻⁵ nm⁻², b = 1.2 × 10⁻⁵ nm⁻². Conditions set for the exercise: L = 0.08, s = 20 nm.

  D = 100 nm
  C = D − s = 80 nm

C exceeds s, so the proviso holds. All numbers below belong to this model.

Change 1: the offset grows from 20 nm to 30 nm

Reasoning. D contains no s. The single-feature DOF stays, and the whole extra offset is taken from the common DOF. Sign: down. Size: one nanometre per nanometre.

Calculation.
  C = 100 − 30 = 70 nm
  change: a loss of 10 nm

The new C still exceeds the new s, so (C1) applies at both ends of the step. It also applies in between, because s stays below D/2 throughout.

Change 2: the demanded latitude rises from 0.08 to 0.10

Reasoning. More latitude means that the lower boundary may climb less before the interval must end. D shrinks. The offset s does not depend on L, so C shrinks by the same number of nanometres as D. Since C is the smaller of the two, its fractional loss is larger.

A first estimate of size comes from the slope of (B):

  dD/dL = −1/√(a(H − L)) = −2/(aD).

For the given step this predicts a loss of 16.7 nm. The slope steepens as D shrinks, so the full loss must be larger than this estimate.

Calculation.
  D = 2√((H − L)/a) = 81.6 nm
  C = D − s = 61.6 nm
  change of C: a loss of 18.4 nm

Fractional loss: 18.4 % for the single feature, 22.9 % for the pair. The offset thus makes the common window more sensitive to a latitude demand in relative terms, with the same sensitivity in nanometres.

Change 3: b rises from 1.2 × 10⁻⁵ nm⁻² to 2.0 × 10⁻⁵ nm⁻²

Reasoning. The new b is still below a. The upper boundary now rises faster away from best focus. That adds dose room at the edges of the focus interval. A rectangle cannot use it: its ceiling is set by the lowest point of the upper boundary inside the interval, and that point is a best focus. Sign: none. Size: zero.

Calculation. Neither (A) nor (B) contains b.
  C = 80 nm, as before
  change: 0

This zero rests on the proviso C ≥ s. Change 6 removes it, and b comes back.

Change 4: a third pitch joins

Let the third pitch have the same window shape and the same dose boundaries. Its best focus is measured from the midpoint between the first two.

Reasoning. The lower boundary is worst at the greatest distance from any best focus. The two outermost best foci set that distance. A third best focus between them changes nothing. One beyond them widens the spread, and the spread takes the place of s in (C1). The proof carries over: an interval at least as long as the spread either contains a best focus or lies outside all of them.

Case (i): third best focus at +5 nm. The first two are at ±10 nm, so it lies between them.
  C = 80 nm
  change: 0

Case (ii): third best focus at +25 nm, outside the first two.
  spread = 35 nm
  C = D − spread = 65 nm
  change: a loss of 15 nm

The loss equals the growth of the spread. The best focus setting also moves, to the midpoint of the outermost pair.

Change 5: both best foci drift by t = 10 nm, focus setting fixed

Reasoning. First let the setting follow the drift. Then the whole picture slides along z and C does not change. Now hold the setting, and require a focus interval symmetric about it. One edge of the usable range moves away from the setting, the other moves closer by t. The closer edge limits both halves of the symmetric interval. Sign: down. Size: two nanometres per nanometre of drift, twice the rate for a growing offset.

Calculation. The farthest distance from a best focus is now |t| + (C + s)/2. Setting it equal to D/2 gives

  C = D − s − 2|t|,

provided at least one best focus remains inside the interval.

  with the setting held: C = 60 nm, a loss of 20 nm
  with the setting re-centred: C = 80 nm, no loss

Check of the proviso: the nearer best focus is 0 nm from the setting, and the half-interval is 30 nm. It lies inside.

Compare with change 1. Offset growth separates the foci symmetrically, and each edge pays half. Drift against a fixed setting charges one edge in full, and symmetry doubles the bill.

Change 6: the offset jumps to 70 nm

Reasoning. Continuing (C1) would give D − s = 30 nm. That is less than s, so the proviso fails. The short interval now sits between the two best foci and contains neither. The upper boundary is above u₂ everywhere in it. This frees some dose room, which can be traded for focus. Sign: C falls from the base case, but ends above D − s. The local loss rate must be below one.

Calculation. For C < s the centred interval has nearest distance (s − C)/2 and farthest distance (s + C)/2. Its latitude is

  H + b(s − C)²/4 − a(s + C)²/4.

Centring is again best. A small shift brings one best focus nearer and the other farther, and both effects cost latitude. If the interval is shifted until it contains a best focus, the ceiling drops to u₂ and the farthest distance is still larger. If it lies outside both, the earlier bound applies.

Set the latitude equal to L and use 4(H − L) = aD²:

  a(s + C)² − b(s − C)² = aD².   (D1)

For b < a the positive root is

  C = [−(a + b)s + √(4ab s² + a(a − b)D²)]/(a − b).

Result:
  C = 33.3 nm
  change from base: a loss of 46.7 nm
  excess over D − s: 3.31 nm

No interval with C ≥ s competes. By (A) its latitude is at most H − as², which is below L when s > D/2.

Local rate, from differentiating (D1):

  dC/ds = −[(a + b)C + (a − b)s]/[(a − b)C + (a + b)s].

The numerator minus the denominator of the fraction is 2b(C − s). For b > 0 and C < s this is negative, so the loss is slower than one for one. At C = s the fraction equals 1, and the two regimes join without a kink. Here the rate is −0.698 nm per nm.

Two consequences:

- The common DOF reaches zero at s = D√(a/(a − b)) = 141 nm, beyond s = D.
- The upper curvature now matters. With b = 2.0 × 10⁻⁵ nm⁻² at the same large offset, C = 35.0 nm. The same change of b had no effect in change 3.

Change 7: the upper boundary bends down

Replace b by −β with β = 8 × 10⁻⁶ nm⁻², an assumed value. The offset is back at 20 nm.

Reasoning. Defocus now squeezes the window from both sides. The single-feature DOF must fall, and the common DOF with it. Both boundaries are worst at the same place, the point farthest from a best focus. So the offset still costs s. Nothing depends any longer on a best focus being inside the interval, and the proviso C ≥ s drops out.

Calculation. Centred latitude for any C ≥ 0:

  H − (a + β)(C + s)²/4.

A shift of the interval increases the farthest distance and lowers the latitude, so centring is best. Setting the latitude equal to L gives

  D = 2√((H − L)/(a + β)), C = D − s for s ≤ D.

  D = 86.6 nm
  C = 66.6 nm
  change from base: a loss of 13.4 nm

Test of the missing proviso: with the large offset of change 6, C = D − s = 16.6 nm. This is far below s, and the one-for-one rule still holds.

Summary

Common DOF in nm, base case 80:

  Change | new C | loss
  1 larger offset | 70 | 10
  2 more latitude | 61.6 | 18.4
  3 larger b | 80 | 0
  4(i) third focus between | 80 | 0
  4(ii) third focus outside | 65 | 15
  5 drift, setting held | 60 | 20
  6 offset beyond D/2 | 33.3 | 46.7
  7 upper boundary bends down | 66.6 | 13.4

How to predict the response under these premises:

- Ask first whether the change acts on D or on the spread of best foci. A change of D passes to C in full. A change of spread is subtracted in full.
- Then compare C with the spread. If both boundaries bend up and C falls below s, replace C = D − s by (D1).
- If the upper boundary bends down, C = D − s holds until C reaches zero.